**Kubo ladder, Boltzmann equation and transport time in two dimensions**

The program tests that the impurity ladder gives σ = n e² τ_tr/m for an isotropic band, where 1/τ_tr is the scattering rate weighted by 1 − cos θ. Here τ is the single-particle lifetime, n the density, m the mass and W(q) the disorder correlator. It asserts that the ladder, solved with finite broadening, agrees with this formula to order ħ/(E_F τ); the deviation falls from 1.7% to 0.1% over the three disorder strengths. For an elliptic band it asserts agreement with the full Boltzmann equation, and that a 1 − cos θ recipe is off by more than 5% in at least one direction. Waves propagated through 12 random potentials must decay at the two predicted rates within 15%; the output shows agreement within about 3%. For a GaAs-type electron gas with donors 20 nm away, the output gives τ = 0.41 ps, τ_tr = 17.4 ps and a mobility of 4.6 × 10⁵ cm²/Vs. It also sizes several neglected effects, of which a 10 nm layer thickness is the largest computed, lowering τ_tr by 18%.

## Verification by program

```python
"""Result under test: summing impurity ladders in the Kubo formula gives the
linearized Boltzmann equation. For an isotropic band in two dimensions
    1/tau    = m/(pi hbar^3) * integral_0^pi W(q) dtheta,
    1/tau_tr = m/(pi hbar^3) * integral_0^pi W(q) (1-cos theta) dtheta,
    sigma    = n e^2 tau_tr / m,     q = 2 k sin(theta/2).
W(q): disorder correlator; tau: single-particle lifetime; tau_tr: transport
time; n: electron density with spin 2. Model tests use hbar = m = e = k_F = 1,
so the Fermi energy is 1/2. The example is a GaAs-type electron gas in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft2, ifft2
from scipy.integrate import quad
from scipy.special import j0

FERMI = 0.5


def gauss(low, high, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def scattering_rates(correlator, k, mass=1.0, hbar=1.0):
    theta, w = gauss(0.0, np.pi, 200)
    weighted = w * correlator(2 * k * np.sin(theta / 2))
    prefactor = mass / (np.pi * hbar**3)
    return (prefactor * weighted.sum(),
            prefactor * (weighted * (1 - np.cos(theta))).sum())


def energy_grid(width, top, count):
    """Nodes crowded around the Fermi energy on the scale of the broadening."""
    u, w = gauss(np.arcsinh(-FERMI / width),
                 np.arcsinh((top - FERMI) / width), count)
    return FERMI + width * np.sinh(u), w * width * np.cosh(u)


def kubo_ladder(eps, measure, self_kernel, vertex_kernel, velocity, width):
    """Ladder sum with finite broadening; returns RA, RR, bubble, one rung."""
    gamma = np.full(eps.size, width)
    for _ in range(40):
        gamma = self_kernel @ (measure * gamma / ((FERMI - eps)**2 + gamma**2))
    green = 1 / (FERMI - eps + 1j * gamma)
    ra, rr = np.abs(green)**2, green**2
    unit = np.eye(eps.size)
    vertex_ra = np.linalg.solve(unit - vertex_kernel * (measure * ra), velocity)
    vertex_rr = np.linalg.solve(unit - vertex_kernel * (measure * rr),
                                velocity.astype(complex))
    rung = vertex_kernel @ (measure * ra * velocity)
    out = measure * velocity / np.pi
    return ((out * ra * vertex_ra).sum(), (out * rr * vertex_rr).sum().real,
            (out * ra * velocity).sum(), (out * ra * rung).sum())


def isotropic_ladder(correlator, tau, count):
    """Angular harmonics 0 (self-energy) and 1 (current vertex)."""
    eps, w = energy_grid(0.5 / tau, 4.0, count)
    k = np.sqrt(2 * eps)
    cosine = np.cos((np.arange(400) + 0.5) * np.pi / 400)
    q2 = (k[:, None, None]**2 + k[None, :, None]**2
          - 2 * k[:, None, None] * k[None, :, None] * cosine)
    table = correlator(np.sqrt(np.maximum(q2, 0)))
    # k/sqrt(2) is the root-mean-square velocity component along the field
    return kubo_ladder(eps, w / (2 * np.pi), table.mean(axis=2),
                       (table * cosine).mean(axis=2), k / np.sqrt(2), 0.5 / tau)


def gaussian_correlator(tau):
    norm = scattering_rates(lambda q: np.exp(-q**2), 1.0)[0]
    return lambda q: np.exp(-q**2) / (norm * tau)


# ---- Test 1: isotropic band, ladder with broadening against 1 - cos theta
print("Model units: hbar = m = e = k_F = 1; W(q) ~ exp(-q^2)")
for tau in (25.0, 100.0, 400.0):
    correlator = gaussian_correlator(tau)
    rate, rate_tr = scattering_rates(correlator, 1.0)
    density = 1 / (2 * np.pi)
    mean_cos = 1 - rate_tr / rate
    small = 1 / (FERMI * tau)
    ra, rr, bubble, rung = isotropic_ladder(correlator, tau, 80)
    ladder_ratio = (ra - rr) * rate_tr / density
    bubble_ratio = bubble * rate / density
    # corrections are of first order in hbar/(E_F tau), with factors near one
    assert abs(ladder_ratio - 1) < 4 * small
    assert abs(bubble_ratio - 1) < 4 * small
    assert abs(rung / bubble - mean_cos) < 4 * small
    assert abs(rr / ra) < 4 * small
    print(f"hbar/(E_F tau) = {small:.3f}: ladder/(n tau_tr) = {ladder_ratio:.4f}")
    print(f"   bubble/(n tau) = {bubble_ratio:.4f}, RR/RA = {rr/ra:.5f}, "
          f"rung ratio = {rung/bubble:.4f}")
print(f"mean cosine c = {mean_cos:.4f}, tau_tr/tau = {rate/rate_tr:.4f}")
flat = scattering_rates(lambda q: np.ones_like(q), 1.0)
assert abs(flat[0] / flat[1] - 1) < 1e-10

# ---- Test 2: elliptic band, ladder against the Boltzmann equation
masses = np.array([0.5, 2.0])
tau = 200.0
correlator = gaussian_correlator(tau)
n_phi = 32
phi = 2 * np.pi * np.arange(n_phi) / n_phi
d_phi = 2 * np.pi / n_phi
root_mass = np.sqrt(masses.prod())


def momenta(eps, angle):
    return np.stack([np.sqrt(2 * masses[0] * eps) * np.cos(angle),
                     np.sqrt(2 * masses[1] * eps) * np.sin(angle)], axis=1)


def kernels(k):
    """Full kernel, and its part acting on functions odd under k -> -k."""
    squares = (k**2).sum(axis=1)
    total = squares[:, None] + squares[None, :]
    dot = 2 * k @ k.T
    minus = correlator(np.sqrt(np.maximum(total - dot, 0)))
    plus = correlator(np.sqrt(np.maximum(total + dot, 0)))
    return minus, (minus - plus) / 2


line_k = momenta(np.full(n_phi, FERMI), phi)
line_v = line_k / masses
full, odd = kernels(line_k)
rate_factor = root_mass * d_phi / (2 * np.pi)
collision = np.diag(full.sum(axis=1)) * rate_factor - odd * rate_factor
direction = line_v / np.linalg.norm(line_v, axis=1)[:, None]
recipe_rate = (full * (1 - direction @ direction.T)).sum(axis=1) * rate_factor
eps, w_eps = energy_grid(0.5 / tau, 3.0, 48)
eps_all, phi_all = np.repeat(eps, n_phi), np.tile(phi, eps.size)
measure = np.repeat(w_eps, n_phi) * d_phi * root_mass / (4 * np.pi**2)
k_all = momenta(eps_all, phi_all)
full_all, odd_all = kernels(k_all)
recipe_errors = []
print("Elliptic band, m_x = 0.5, m_y = 2:")
for axis, name in enumerate("xy"):
    v = line_v[:, axis]
    factor = 2 * root_mass * d_phi / (4 * np.pi**2)
    boltzmann = factor * (v * np.linalg.solve(collision, v)).sum()
    recipe = factor * (v**2 / recipe_rate).sum()
    ra, rr, _, _ = kubo_ladder(eps_all, measure, full_all, odd_all,
                               k_all[:, axis] / masses[axis], 0.5 / tau)
    assert abs((ra - rr) / boltzmann - 1) < 4 / (FERMI * tau)
    recipe_errors.append(abs(recipe / boltzmann - 1))
    print(f"  {name}{name}: ladder/Boltzmann = {(ra-rr)/boltzmann:.4f}, "
          f"(1-cos) recipe/Boltzmann = {recipe/boltzmann:.4f}")
assert max(recipe_errors) > 0.05

# ---- Test 3: Schroedinger waves in explicit random potentials
tau = 30.0
correlator = gaussian_correlator(tau)
rate, rate_tr = scattering_rates(correlator, 1.0)
size, start, step, samples = 192, 32, 0.5, 12
dx = 2 * np.pi * start / size
k_axis = 2 * np.pi * np.fft.fftfreq(size, dx)
k2 = k_axis[:, None]**2 + k_axis[None, :]**2
half_kinetic = np.exp(-0.25j * step * k2)
shape = np.sqrt(correlator(np.sqrt(k2))) / dx
shape[0, 0] = 0.0
rng = np.random.default_rng(7)
times = np.arange(1, 21) * 8 * step
momentum = np.zeros(20)
amplitude = np.zeros(20, complex)
for _ in range(samples):
    potential = ifft2(fft2(rng.standard_normal((size, size))) * shape).real
    kick = np.exp(-1j * step * potential)
    wave = np.zeros((size, size), complex)
    wave[start, 0] = 1.0
    for record in range(20):
        for _ in range(8):
            wave = half_kinetic * fft2(kick * ifft2(half_kinetic * wave))
        weight = (np.abs(wave)**2).sum(axis=1)
        momentum[record] += (weight * k_axis).sum() / samples
        amplitude[record] += wave[start, 0] / samples
early = (times >= 8) & (times <= 40)
late = times >= 8
wave_rate = -2 * np.polyfit(times[early], np.log(np.abs(amplitude[early])), 1)[0]
wave_rate_tr = -np.polyfit(times[late], np.log(momentum[late]), 1)[0]
# sampling noise of some percent plus corrections of order hbar/(E_F tau)
assert abs(wave_rate / rate - 1) < 0.15
assert abs(wave_rate_tr / rate_tr - 1) < 0.15
print(f"Waves in {samples} random potentials (model units):")
print(f"  1/tau: wave {wave_rate:.5f}, formula {rate:.5f}")
print(f"  1/tau_tr: wave {wave_rate_tr:.5f}, formula {rate_tr:.5f}")

# ---- Worked example: GaAs-type electron gas, rough typical parameters
hbar, charge, k_b = const.hbar, const.e, const.k
mass = 0.067 * const.m_e
permittivity = 12.9 * const.epsilon_0
density = 3e15
donors = 3e15
spacer = 20e-9
well = 10e-9
temperature = 4.2
k_f = np.sqrt(2 * np.pi * density)
e_f = (hbar * k_f)**2 / (2 * mass)
v_f = hbar * k_f / mass
coulomb = charge**2 / (2 * permittivity)
q_tf = coulomb * mass / (np.pi * hbar**2)

# planar transform of the potential of a point charge at a distance
check = quad(lambda q: j0(1.5 * q) * np.exp(-q), 0, 40, limit=200)[0]
assert abs(check - 1 / np.sqrt(1.5**2 + 1)) < 1e-7


def donor_correlator(distance, thickness=0.0):
    def correlator_si(q):
        bare, screen = np.exp(-q * distance), 1.0
        if thickness:
            z, w = gauss(-thickness / 2, thickness / 2, 60)
            rho = w * 2 / thickness * np.cos(np.pi * z / thickness)**2
            bare = bare * (np.exp(-q[:, None] * z) @ rho)
            gap = np.abs(z[:, None] - z[None, :])
            screen = np.exp(-q[:, None, None] * gap) @ rho @ rho
        return donors * (coulomb * bare / (q + q_tf * screen))**2
    return correlator_si


def rates_si(correlator_si, k=k_f):
    return scattering_rates(correlator_si, k, mass, hbar)


rate, rate_tr = rates_si(donor_correlator(spacer))
tau, tau_tr = 1 / rate, 1 / rate_tr
mean_cos = 1 - rate_tr / rate
sigma = density * charge**2 * tau_tr / mass
print("GaAs-type electron gas with remote donors:")
print(f"m/m_e = {mass/const.m_e:.3f}, eps_r = {permittivity/const.epsilon_0:.1f}, "
      f"n = {density*1e-4:.1e} cm^-2")
print(f"donors = {donors*1e-4:.1e} cm^-2, distance = {spacer*1e9:.0f} nm")
print(f"k_F = {k_f*1e-9:.4f} nm^-1, q_TF = {q_tf*1e-9:.4f} nm^-1")
print(f"E_F = {e_f/charge*1e3:.2f} meV, v_F = {v_f:.3e} m/s")
print(f"tau = {tau*1e12:.3f} ps, tau_tr = {tau_tr*1e12:.2f} ps, "
      f"ratio = {tau_tr/tau:.1f}")
print(f"mean cosine c = {mean_cos:.4f}")
print(f"rungs for 99% of the sum = {np.ceil(np.log(0.01)/np.log(mean_cos)):.0f}")
print(f"mobility from tau_tr = {charge*tau_tr/mass*1e4:.3e} cm2/Vs")
print(f"e tau/m (bubble only) = {charge*tau/mass*1e4:.3e} cm2/Vs")
print(f"sheet conductivity = {sigma*1e3:.2f} mS")
for distance in (10e-9, 20e-9, 40e-9):
    a, b = rates_si(donor_correlator(distance))
    print(f"  distance {distance*1e9:.0f} nm: tau = {1e12/a:.3f} ps, "
          f"tau_tr = {1e12/b:.2f} ps, ratio = {a/b:.1f}")

# ---- Size of what the example leaves out
print("Neglected effects, same example:")
print(f"hbar/(E_F tau) = {hbar/(e_f*tau):.3f}, "
      f"v_F tau/(2 distance) = {v_f*tau/(2*spacer):.2f}")
unit_time = mass / (hbar * k_f**2)
scaled = donor_correlator(spacer)
scale = mass**2 / (hbar**4 * k_f**2)
results = []
for count in (80, 120):
    ra, rr, _, _ = isotropic_ladder(lambda q: scale * scaled(q * k_f),
                                    tau / unit_time, count)
    results.append((ra - rr) * 2 * np.pi * unit_time / tau_tr)
assert abs(results[1] - results[0]) < 0.01
print(f"finite-broadening ladder/(n e^2 tau_tr/m) = {results[1]:.4f}")
print(f"  shift from 80 to 120 energy nodes = {results[1]-results[0]:.1e}")
q, w = gauss(0.0, 15 / spacer, 300)
rms = np.sqrt((w * q * scaled(q)).sum() / (2 * np.pi))
print(f"rms screened potential = {rms/charge*1e3:.2f} meV")
thick = rates_si(donor_correlator(spacer, well))
print(f"{well*1e9:.0f} nm well: tau = {1e12/thick[0]:.3f} ps, "
      f"tau_tr = {1e12/thick[1]:.2f} ps")
x, w = gauss(-15.0, 15.0, 80)
energies = e_f + k_b * temperature * x
thermal = sum(wi / (4 * np.cosh(xi / 2)**2) * en
              / rates_si(scaled, np.sqrt(2 * mass * en) / hbar)[1]
              for xi, wi, en in zip(x, w, energies)) / (e_f * tau_tr)
print(f"thermal smearing at {temperature} K: sigma(T)/sigma(0) = {thermal:.4f}")
deformation, mass_density, sound = 7 * charge, 5300.0, 5200.0
phonon = (mass * deformation**2 * k_b * temperature * 1.5
          / (hbar**3 * mass_density * sound**2 * well))
print(f"acoustic phonons (7 eV, 5300 kg/m3, 5200 m/s), "
      f"rate*tau_tr = {phonon*tau_tr:.3f}")
print(f"  Bloch-Grueneisen temperature = {2*hbar*sound*k_f/k_b:.1f} K")
background = 1e20
back = rates_si(lambda p: background * (coulomb / (p + q_tf))**2 / p)[1]
print(f"background {background*1e-6:.0e} cm^-3, rate*tau_tr = {back*tau_tr:.3f}")
localization = charge**2 / (np.pi * const.h) / sigma
print(f"weak localization per unit logarithm = {localization:.1e} of sigma")
subband = 3 * (np.pi * hbar / well)**2 / (2 * mass)
print(f"second subband (hard walls) = {subband/charge*1e3:.0f} meV above first")
print("tests ok")
```

Printed output:

```
Model units: hbar = m = e = k_F = 1; W(q) ~ exp(-q^2)
hbar/(E_F tau) = 0.080: ladder/(n tau_tr) = 0.9826
   bubble/(n tau) = 1.0342, RR/RA = 0.00348, rung ratio = 0.6706
hbar/(E_F tau) = 0.020: ladder/(n tau_tr) = 0.9950
   bubble/(n tau) = 1.0085, RR/RA = 0.00080, rung ratio = 0.6906
hbar/(E_F tau) = 0.005: ladder/(n tau_tr) = 0.9987
   bubble/(n tau) = 1.0021, RR/RA = 0.00019, rung ratio = 0.6960
mean cosine c = 0.6978, tau_tr/tau = 3.3088
Elliptic band, m_x = 0.5, m_y = 2:
  xx: ladder/Boltzmann = 0.9997, (1-cos) recipe/Boltzmann = 1.1953
  yy: ladder/Boltzmann = 0.9949, (1-cos) recipe/Boltzmann = 0.3567
Waves in 12 random potentials (model units):
  1/tau: wave 0.03232, formula 0.03333
  1/tau_tr: wave 0.01018, formula 0.01007
GaAs-type electron gas with remote donors:
m/m_e = 0.067, eps_r = 12.9, n = 3.0e+11 cm^-2
donors = 3.0e+11 cm^-2, distance = 20 nm
k_F = 0.1373 nm^-1, q_TF = 0.1963 nm^-1
E_F = 10.72 meV, v_F = 2.372e+05 m/s
tau = 0.413 ps, tau_tr = 17.42 ps, ratio = 42.2
mean cosine c = 0.9763
rungs for 99% of the sum = 192
mobility from tau_tr = 4.574e+05 cm2/Vs
e tau/m (bubble only) = 1.084e+04 cm2/Vs
sheet conductivity = 21.98 mS
  distance 10 nm: tau = 0.237 ps, tau_tr = 2.90 ps, ratio = 12.2
  distance 20 nm: tau = 0.413 ps, tau_tr = 17.42 ps, ratio = 42.2
  distance 40 nm: tau = 0.755 ps, tau_tr = 111.59 ps, ratio = 147.9
Neglected effects, same example:
hbar/(E_F tau) = 0.149, v_F tau/(2 distance) = 2.45
finite-broadening ladder/(n e^2 tau_tr/m) = 1.0428
  shift from 80 to 120 energy nodes = -1.5e-07
rms screened potential = 1.60 meV
10 nm well: tau = 0.383 ps, tau_tr = 14.24 ps
thermal smearing at 4.2 K: sigma(T)/sigma(0) = 1.0073
acoustic phonons (7 eV, 5300 kg/m3, 5200 m/s), rate*tau_tr = 0.069
  Bloch-Grueneisen temperature = 10.9 K
background 1e+14 cm^-3, rate*tau_tr = 0.034
weak localization per unit logarithm = 5.6e-04 of sigma
second subband (hard walls) = 168 meV above first
tests ok
```
